# Phonon-Assisted Tunnel Emission from Deep Centres and Its Field Range

## A centre supplied by a Boltzmann factor

An electron sits on a deep centre at an energy $E_T$ below the band edge. A uniform field pulls it away. Suppose first that the surroundings can lift it by an energy $E$ with relative probability $e^{-\beta E}$, where $\beta=1/kT$. The electron need not be lifted all the way to the edge: it may be lifted to a depth $\varepsilon$ below it and tunnel out from there.

Atomic units are used in the algebra ($\hbar=e=m_e=1$). The band mass along the field is $m$, the force on the electron is $F>0$ along $z$, and the band edge at the centre is the zero of electron energy. The barrier seen by an electron of energy $-\varepsilon$ ends where $-Fz=-\varepsilon$, and the semiclassical tunnelling probability is $e^{-B}$ with

$$B(\varepsilon)=2\int_0^{\varepsilon/F}\!\sqrt{2m(\varepsilon-Fz)}\,dz=\frac{4\sqrt{2m}}{3F}\,\varepsilon^{3/2}. \tag{1}$$

Lifting to depth $\varepsilon$ costs $E_T-\varepsilon$ instead of $E_T$. Relative to emission at the edge, the logarithm of the probability is therefore $G=\beta\varepsilon-B(\varepsilon)$. Setting $G'=0$ gives $\beta=2\sqrt{2m\varepsilon}/F$, so

$$\varepsilon_m=\frac{F^2\beta^2}{8m},\qquad B(\varepsilon_m)=\tfrac23\beta\varepsilon_m,\qquad G(\varepsilon_m)=\tfrac13\beta\varepsilon_m=\frac{F^2\beta^3}{24m}. \tag{2}$$

The exponent $G(\varepsilon_m)$ is quadratic in the field because the best exit depth $\varepsilon_m$ grows as $F^2$ and $G(\varepsilon_m)$ is proportional to it. A real lattice does not supply energy with a plain Boltzmann factor, since ionization also displaces the atoms. This will replace $\beta$ by another imaginary time, $\theta=2\tau_2$.

## The emission rate as a time integral

Let the lattice Hamiltonian be $H_b=\sum\omega a^\dagger a$ when the level is occupied and $H_i=\sum\omega(a^\dagger-g)(a-g)$ after ionization. The frequencies are the same and the equilibrium positions are shifted. The Huang–Rhys factor of a mode is $S=g^2$, and $\Delta=\sum S\omega$ is the lattice relaxation energy. The thermal ionization energy $E_T$ separates the two lattice minima, with the electron at the band edge.

The core left behind is taken as neutral, so the emitted electron has $h=p^2/2m-Fz$. The coupling $V$ is weak, acts at the centre, and does not depend on energy or lattice position. The golden rule, with its energy delta function written as $\frac1{2\pi}\int dt\,e^{i(E_{\rm in}-E_{\rm fin})t}$, becomes

$$w=|V|^2\!\int\! dt\,e^{-iE_Tt}\,\Phi(t)\,K_F(t), \tag{3}$$

$$\Phi=\langle e^{iH_bt}e^{-iH_it}\rangle,\qquad K_F=\langle \mathbf 0|e^{-iht}|\mathbf 0\rangle .$$

The average is thermal in the occupied configuration. The path of integration passes just below $t=0$, which makes the sum over high electron energies converge.

**Lattice factor.** For one mode, $H_i=DH_bD^\dagger$ with $D=e^{g(a^\dagger-a)}$. Moving $e^{iH_bt}$ through $D$ gives, with $u=e^{i\omega t}$,

$$e^{iH_bt}e^{-iH_it}=e^{A}e^{C},\quad A=g(ua^\dagger-u^*a),\quad C=-g(a^\dagger-a).$$

Since $[A,C]=-g^2(u-u^*)$ is a number, $e^Ae^C=e^{A+C}e^{[A,C]/2}$, and the last factor is $e^{-iS\sin\omega t}$. The sum is $A+C=\lambda a^\dagger-\lambda^*a$ with $\lambda=g(u-1)$. A linear combination of ladder operators is Gaussian in thermal equilibrium, so

$$\langle e^{A+C}\rangle=e^{\langle(A+C)^2\rangle/2}=e^{-|\lambda|^2(2n+1)/2},\qquad |\lambda|^2=2S(1-\cos\omega t),$$

where $n=1/(e^{\beta\omega}-1)$. Combining the factors and multiplying over modes,

$$\Phi(t)=\exp\sum S\left[(n+1)(e^{-i\omega t}-1)+n(e^{i\omega t}-1)\right]. \tag{4}$$

The first term describes emitted phonons and the second absorbed ones.

**Electron factor.** For a linear potential, the deviation from the classical path has the free-particle action. The amplitude is thus the free one, $(m/2\pi it)^{3/2}$, times $e^{iS_{\rm cl}}$. The classical path that leaves the origin and returns after time $t$ is $z(s)=Fs(s-t)/2m$, with velocity $F(s-t/2)/m$. Its action is

$$S_{\rm cl}=\int_0^t\!\left(\tfrac12m\dot z^2+Fz\right)ds=\frac{F^2t^3}{24m}-\frac{F^2t^3}{12m}=-\frac{F^2t^3}{24m}.$$

At $t=-i\theta$ we have $t^3=i\theta^3$, hence

$$K_F(-i\theta)=\left(\frac{m}{2\pi\theta}\right)^{3/2}\exp\frac{F^2\theta^3}{24m}. \tag{5}$$

By the definition of $K_F$ this equals $\int\rho_F(E)e^{-\theta E}dE$, where $\rho_F$ is the local density of states at the centre. In a field $\rho_F$ has a tail at $E<0$, so (5) already contains tunnelling. The transverse motion contributes a factor that does not depend on $F$ and cancels in the ratio of rates. What remains is the mass along the field.

## The imaginary time of the lattice

The integrand of (3) is analytic below the real axis, so the path can be lowered to $t=s-i\theta$. At zero field the exponent at $s=0$ is

$$f(\theta)=-E_T\theta+\sum S\left[n(e^{\omega\theta}-1)+(n+1)(e^{-\omega\theta}-1)\right]. \tag{6}$$

It is stationary when

$$E_T=\sum S\omega\left[ne^{\omega\theta}-(n+1)e^{-\omega\theta}\right], \tag{7}$$

and its curvature there is

$$f''=\sum S\omega^2\left[ne^{\omega\theta}+(n+1)e^{-\omega\theta}\right]>0. \tag{8}$$

A minimum in $\theta$ is a maximum along $s$. When many phonons take part this maximum is narrow. From here on $\theta$ denotes the root of (7), and $\tau_2=\theta/2$.

For one mode, $(n+1)/n=e^{\beta\omega}$ lets us write $n$ and $n+1$ as $\sqrt{n(n+1)}\,e^{\mp\beta\omega/2}$, with $\sqrt{n(n+1)}=1/[2\sinh(\beta\omega/2)]$. The bracket in (7) becomes $\sinh(\omega\theta-\beta\omega/2)/\sinh(\beta\omega/2)$, and therefore

$$\tau_2=\frac{\beta}{4}+\frac1{2\omega}\,\mathrm{arsinh}\!\left[\frac{E_T}{\Delta}\sinh\frac{\beta\omega}{2}\right]. \tag{9}$$

Two limits follow. For $\beta\omega\gg1$ and $E_T/\Delta$ not very small, $\mathrm{arsinh}\,y\simeq\ln2y$ gives

$$\tau_2\simeq\frac{\beta}{2}+\frac{1}{2\omega}\ln\frac{E_T}{\Delta}. \tag{10}$$

When $\beta\omega$ and $(E_T/\Delta)\beta\omega$ are both small, the functions are linear and $\tau_2\simeq(\beta/4)(1+E_T/\Delta)$.

The meaning of $\tau_2$ comes from writing $\Phi(-i\theta)\propto\mathrm{Tr}\,e^{-(\beta-\theta)H_b}e^{-\theta H_i}$. The dominant lattice path in imaginary time spends $\theta$ in the ionized potential. It goes from the crossing of the two potential curves to a turning point and back, so one passage under the barrier takes $\theta/2=\tau_2$. The remaining time $\beta-\theta$ belongs to the occupied potential. If it is negative, that section is run backwards. With $\tau_1=|\beta-\theta|/2$ the time of one passage there,

$$\tau_2=\frac{\beta}{2}\pm\tau_1. \tag{11}$$

The sign is found from $f'(\beta)$. Since $ne^{\beta\omega}=n+1$ and $(n+1)e^{-\beta\omega}=n$, $f'(\beta)=\Delta-E_T$. Because $f'$ increases with $\theta$, its zero lies above $\beta$ for $E_T>\Delta$ (plus sign) and below it for $E_T<\Delta$ (minus sign, strong lattice relaxation). At $E_T=\Delta$ the opening case is recovered. Thus $\tau_2$ is a tunnelling time of the lattice, not a relaxation time of the trap.

## The enhancement

To leading order in a large number of phonons, the field factor in (5) is evaluated at the zero-field saddle, and all other factors cancel:

$$\frac{w(F)}{w(0)}=\exp\frac{F^2\theta^3}{24m}=\exp\frac{F^2\tau_2^3}{3m}.$$

The exponent must be dimensionless. Replacing $F$ by the force $eF$, with $F$ now the electric field, requires one factor $\hbar$ in the denominator:

$$\frac{w(F)}{w(0)}=\exp\frac{F^2}{F_c^2},\qquad F_c^2=\frac{3m\hbar}{e^2\tau_2^3}. \tag{12}$$

The energy picture agrees. Near the band edge the lattice supplies energy with weight $e^{-\theta E}$, so (2) holds with $\beta\to\theta$:

$$\varepsilon_m=\frac{F^2\tau_2^2}{2m},\qquad B(\varepsilon_m)=\frac{4}{3}\tau_2\varepsilon_m=\frac{2F^2}{F_c^2}. \tag{13}$$

The lattice gains $2\tau_2\varepsilon_m=3F^2/F_c^2$ in the exponent, tunnelling costs two thirds of it, and one third is left.

## Where the law holds

**Lower edge.** The semiclassical picture needs a well-defined exit energy. From (1), $B''=B'/(2\varepsilon)$, and at the optimum $B'=2\tau_2$, so $B''=\tau_2/\varepsilon_m$. The emitted distribution is then approximately a Gaussian of width $\sigma=\sqrt{\varepsilon_m/\tau_2}$. Since $\varepsilon_m\tau_2=\tfrac32F^2/F_c^2$,

$$\frac{\sigma}{\varepsilon_m}=\sqrt{\frac{2F_c^2}{3F^2}}<1\quad\Longrightarrow\quad F>F_{\rm low}=\sqrt{\tfrac23}\,F_c. \tag{14}$$

Below this field the tunnelling depth is not sharp, but (12) does not fail. It came from (5), which needs no semiclassical barrier. For a supply that is strictly $e^{-\theta E}$, the ratio $\int\rho_Fe^{-\theta E}dE/\int\rho_0e^{-\theta E}dE$ equals $e^{F^2/F_c^2}$ at any field, prefactor included.

**Upper edge.** The field also moves the saddle. Near the zero-field root let $\theta\to\theta+\delta$. The field term $F^2\theta^3/24m$ has slope $F^2\theta^2/8m=\varepsilon_m$, so the exponent changes by $\tfrac12f''\delta^2+\varepsilon_m\delta$. The minimum is at $\delta=-\varepsilon_m/f''$, and

$$\ln\frac{w(F)}{w(0)}\simeq\frac{F^2}{F_c^2}-\frac{\varepsilon_m^2}{2f''}. \tag{15}$$

The loss grows as $F^4$. It arises because deeper exits require fewer phonons, and the gain from each further step down, averaged over the phonon structure of the lattice factor, shrinks. Demanding a loss below one, that is $\varepsilon_m<\sqrt{2f''}$, gives with (13)

$$F<F_{\rm up}=\frac{(2m)^{1/2}(2f'')^{1/4}}{\tau_2},\qquad \frac{F_{\rm up}}{F_{\rm low}}=(2f''\tau_2^2)^{1/4}. \tag{16}$$

For one mode at low temperature (7) and (8) give $f''\simeq\omega E_T$. The condition $\varepsilon_m<\sqrt{2\omega E_T}$ is then stricter than $\varepsilon_m<E_T$ whenever $\omega<E_T/2$. The looser condition corresponds to $F<\sqrt{2mE_T}/\tau_2$.

**Beyond the range.** If the field is so strong that the phonon terms in (6) no longer depend appreciably on $\theta$, the stationary point of $-E_T\theta+F^2\theta^3/24m$ is $\theta=\sqrt{8mE_T}/F$. These two terms then give $-\tfrac23E_T\theta=-B(E_T)$, which is direct tunnelling from the level, and the phonon terms leave a constant factor, about $e^{-\sum S}$ at low temperature. This regime requires both $\omega\theta$ and $\omega(\beta-\theta)$ to be large, so it need not appear for every trap or temperature. At still higher fields $\omega\theta\ll1$, the phonon sum tends to $-\Delta\theta$, and $E_T$ is replaced by $E_T+\Delta$: the electron leaves before the lattice can relax. For the SiC trap treated next, $\omega\theta$ is still about 1.5 at 2.5 MV/cm, so this last regime lies beyond breakdown.

## A trap in 4H-SiC

Consider an acceptor-like electron trap that becomes neutral on emission, with the field along the $c$ axis. Rough model values are $E_T=0.65$ eV, $m=0.33$ electron masses, $T=300$ K, and a total Huang–Rhys factor of 3 shared equally among modes at 60, 61, …, 100 meV. Then $\Delta=3\times0.080=0.24$ eV. As $E_T>\Delta$, the plus sign applies in (11).

Solving (7) numerically for $\theta$ gives

$$\tau_2=12.73+3.82=16.55\ \text{fs},$$

where the first term is $\hbar/2kT$. A single 80 meV mode in (9) gives 16.67 fs. Equation (12) yields

$$F_c=\left[\frac{3(0.33\,m_e)\hbar}{e^2(16.55\ \text{fs})^3}\right]^{1/2}=0.286\ \text{MV/cm}=2.86\times10^7\ \text{V/m}.$$

The edges are $F_{\rm low}=0.23$ MV/cm and $F_{\rm up}=0.67$ MV/cm. The looser bound $\varepsilon_m=E_T$ would have allowed 0.94 MV/cm.

At 0.50 MV/cm, $F^2/F_c^2=(0.50/0.2858)^2=3.06$ and the predicted gain is $e^{3.06}\simeq21$. To the leading order of (13), the optimal exit lies 0.183 eV below the edge; the density of states below the edge also has a prefactor that falls with depth, so the emission peaks somewhat higher, about 0.15 eV below it. The leading-order values are used in what follows. The tunnelling distance is $0.183\ \text{eV}/(0.050\ \text{eV/nm})\simeq3.7$ nm, and the tunnelling exponent is $2\times3.06=6.1$.

The rate of the same model can also be summed without a saddle point. By (4), the numbers of absorbed and emitted quanta in each mode are independent Poisson variables with means $nS$ and $(n+1)S$. Combining the modes gives the probability $W_j$ of drawing a net energy $E_j$ from the lattice, and $w\propto\sum_jW_j\,\rho_F(E_j-E_T)$.

In a field the states along $z$ are Airy functions. With $\ell=(2mF)^{-1/3}$ and $x=-E/F\ell$, their energy-normalized density at the centre is $\mathrm{Ai}^2(x)/F\ell^2$. Transverse motion adds a constant density $m/2\pi$, and integration over transverse energy gives

$$\rho_F(E)=\frac{m}{2\pi\ell}\left[\mathrm{Ai}'^2(x)-x\,\mathrm{Ai}^2(x)\right]. \tag{17}$$

At zero field $\rho_0=m\sqrt{2mE}/2\pi^2$, averaged over the 1 meV spacing of the lines. The logarithms of the gain are:

| $F$ (MV/cm) | $F^2/F_c^2$ | explicit sum |
|---|---|---|
| 0.1 | 0.122 | 0.119 |
| 0.3 | 1.102 | 1.103 |
| 0.5 | 3.060 | 2.911 |
| 0.7 | 5.997 | 5.215 |
| 1.0 | 12.239 | 8.823 |

The law remains good below $F_{\rm low}$. At 0.5 MV/cm the sum gives a gain of 18 instead of 21, with 96% of the emission below the band edge. Equation (15) predicts a loss of 0.30 there, while the actual deficit is 0.15. The difference comes from terms beyond (15). One of them, the prefactor $\theta^{-3/2}$ in (5), rises as the saddle moves to smaller $\theta$ and so acts in the right direction. At $F_{\rm up}$ the law is too high by a factor of about 1.9, and at 1 MV/cm by about 30.

At a fixed ratio $F/F_c$ the accuracy rests on the number of phonons. With $S$ and $E_T$ both multiplied by 4 and then by 8, which leaves $\tau_2$ unchanged, the error of the logarithm at $F=2F_c$ is $-0.073$ and $-0.037$. It halves when the phonon number doubles.

## The model beside a real trap

Electron traps at roughly this depth occur in 4H-SiC, but the phonon coupling here is a model choice and no particular defect is identified. The rough breakdown field is 2.5 MV/cm, so a device can reach fields well above $F_{\rm up}$, where (12) overestimates the emission of this model.

One assumption with a large consequence is the neutral core. A donor-like trap leaves a positive charge, and the potential $-1/\epsilon_rr-Fz$ has its downhill maximum at $r=(\epsilon_rF)^{-1/2}$, lowered by $2\sqrt{F/\epsilon_r}$. With a rough $\epsilon_r=10$ this is 0.17 eV at 0.5 MV/cm, or $6.6\,kT$. With the supply $e^{-\theta E}$ of this model it is worth about $\theta\times0.17\ \text{eV}\simeq8.5$ in the exponent. That exceeds the whole exponent of 3.06, so (12) cannot be used for such a trap without the Coulomb potential.

The phonon spectrum matters too. For a single sharp 80 meV mode, $\Phi$ repeats along $s$ with period $2\pi/\omega$, and the single maximum used above is not enough. The explicit sum then gives logarithmic gains between 2.2 and 4.8 at 0.5 MV/cm as $E_T$ runs from 0.60 to 0.68 eV, depending on where the phonon lines fall relative to the band edge.

Further estimates at this field:

- A two-band barrier, with $\varepsilon$ in the wave number replaced by $\varepsilon(1-\varepsilon/E_g)$ and a rough gap of 3.2 eV, adds 0.11 to the logarithm at fixed $\varepsilon_m$.
- A coupling $|V|^2\propto1/(E+E_T+\Delta)$ would add roughly $-\ln(1-0.183/0.89)\simeq0.2$.
- For a field in the basal plane, rough masses of 0.3 and 0.6 along the field give a single valley the exponents 3.4 and 1.7 at fixed $\tau_2$. The three conduction-band valleys of 4H-SiC have different masses along such a field, and with equal weights their total gives a logarithmic gain of about 2.7 by (12), and about 2.6 without the saddle-point approximation.
- Direct tunnelling has exponent $-B(E_T)=-41$, or about $-44$ with the lattice factor $e^{-\sum S}$, against $-25$ for the assisted process.

Temperature acts through $\tau_2$. With the other parameters fixed, $F_c$ is 0.17 MV/cm at 200 K, 0.40 MV/cm at 400 K and 0.52 MV/cm at 500 K. A hot trap emits faster at zero field, but a given field multiplies its rate by less.
